# Reconciling Two Si-O Lengths in High-Temperature Cristobalite: a program that tests the result

```python
# Result under test: oxygen midway between two average Si sites, at distance L
# from each, has true bonds of length d if it sits off the Si-Si line by
#     rho = sqrt(d^2 - L^2).
# L: distance between average Si and O sites; d: local Si-O bond (angstrom).
# v: O displacement from the instantaneous Si-Si midpoint; s: relative Si shift.
# phi: alternating rotation of regular SiO4 tetrahedra about a cube axis.
# Q: scattering wavevector; sigma: thermal width of the Si-O pair peak.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0

L, d, sigma = 1.55, 1.61, 0.05
rng = np.random.default_rng(7)


def transverse(bond, half):
    return np.sqrt(bond**2 - half**2)


def angles(vectors):
    unit = vectors / np.linalg.norm(vectors, axis=-1, keepdims=True)
    i, j = np.triu_indices(4, 1)
    cosines = np.sum(unit[..., i, :] * unit[..., j, :], axis=-1)
    return np.degrees(np.arccos(np.clip(cosines, -1, 1)))


rho = transverse(d, L)
a = 8 * L / np.sqrt(3)

# Root search in cubic crystal coordinates, without using the formula.
si1, si2 = np.zeros(3), np.full(3, a / 4)
side = np.array([-1.0, 1.0, 0.0]) / np.sqrt(2)
middle = (si1 + si2) / 2
root = brentq(lambda x: np.linalg.norm(middle + x * side - si1) - d, 0, 1)
oxygen = middle + root * side
assert abs(root - rho) < 1e-9
assert abs(np.linalg.norm(oxygen - si2) - d) < 1e-9
b1, b2 = si1 - oxygen, si2 - oxygen
bridge_direct = np.degrees(np.arccos(b1 @ b2 / np.linalg.norm(b1)
                                     / np.linalg.norm(b2)))
bridge = 2 * np.degrees(np.arctan(L / rho))
assert abs(bridge - bridge_direct) < 1e-7
axis = (si2 - si1) / np.linalg.norm(si2 - si1)
axial_o = middle + (d - L) * axis
axial_long = np.linalg.norm(axial_o - si1)
axial_short = np.linalg.norm(axial_o - si2)
assert abs(axial_long + axial_short - 2 * L) < 1e-9
h = 1e-5
slope = (transverse(d + h, L) - transverse(d - h, L)) / (2 * h)
assert abs(slope - d / rho) < 1e-6
small = np.sqrt(2 * L * (d - L))

# Apparent transverse displacement parameter from the low-Q ring amplitude.
azimuth = 2 * np.pi * np.arange(720) / 720
q_low = 0.1
amplitude = np.mean(np.cos(q_low * rho * np.cos(azimuth)))
u_perp = rho**2 / 2
assert abs(-2 * np.log(amplitude) / q_low**2 - u_perp) < 1e-4


# Powder average over the angle between Q and the Si-Si line.
def powder(q, kernel, nodes):
    x, w = np.polynomial.legendre.leggauss(nodes)
    mu, w = (x + 1) / 2, w / 2
    q_perp = q[:, None] * np.sqrt(1 - mu**2)
    return (np.cos(q[:, None] * mu * L) * kernel(q_perp)) @ w


def ring(q):
    return j0(q * rho)


def cloud(q):
    return np.exp(-q**2 * rho**2 / 4)


r = np.arange(1.30, 1.95, 0.0005)


def top(y):
    k = int(np.argmax(y))
    shift = (y[k - 1] - y[k + 1]) / (y[k - 1] - 2 * y[k] + y[k + 1]) / 2
    return r[k] + shift * (r[1] - r[0])


def pair_peak(kernel, q_max, nodes):
    dq = 0.02
    q = (np.arange(int(round(q_max / dq))) + 0.5) * dq
    weight = q * powder(q, kernel, nodes) * np.exp(-(q * sigma)**2 / 2)
    curve = np.sin(r[:, None] * q) @ weight * dq
    above = r[curve > curve.max() / 2]
    return top(curve), above[-1] - above[0], top(r * curve)


q_test = np.linspace(0.5, 60, 200)
powder_error = np.max(np.abs(powder(q_test, ring, 200)
                             - np.sin(q_test * d) / (q_test * d)))
assert powder_error < 1e-9
ring_peak, ring_width, ring_rdf = pair_peak(ring, 60, 200)
cloud_peak, cloud_width, _ = pair_peak(cloud, 60, 200)
ring_fine = pair_peak(ring, 80, 300)[0]
cloud_fine = pair_peak(cloud, 80, 300)[0]
assert abs(ring_peak - d) < 1e-3
assert abs(ring_fine - ring_peak) < 1e-3
assert abs(cloud_fine - cloud_peak) < 2e-3
assert cloud_peak < ring_peak - 0.01
assert cloud_width > 1.15 * ring_width
cloud_mean = quad(lambda t: np.sqrt(L**2 + rho**2 * t) * np.exp(-t),
                  0, np.inf)[0]
assert abs(cloud_mean - d) < 0.005

# Periodic crystal of regular tetrahedra with alternating rotations.
cos_phi = np.sqrt((3 * L**2 / d**2 - 1) / 2)
phi = np.arccos(cos_phi)
t = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
rotation = np.array([[np.cos(phi), -np.sin(phi), 0],
                     [np.sin(phi), np.cos(phi), 0], [0, 0, 1]])
o_cell = d * t @ rotation.T
si_near = 2 * d * t * np.array([cos_phi, cos_phi, 1])
lattice = si_near[1:] - si_near[0]
n = np.array(np.meshgrid(*[np.arange(-2, 3)] * 3)).reshape(3, -1).T
o_all = (o_cell[None] + (n @ lattice)[:, None]).reshape(-1, 3)
regular = np.degrees(np.arccos(-1 / 3))
for centre in (np.zeros(3), si_near[0]):
    vectors = o_all - centre
    vectors = vectors[np.linalg.norm(vectors, axis=1) < 2.0]
    assert len(vectors) == 4
    assert np.allclose(np.linalg.norm(vectors, axis=1), d, atol=1e-9)
    assert np.allclose(angles(vectors), regular, atol=1e-6)
si_si = np.linalg.norm(si_near, axis=1)
off_line = np.linalg.norm(o_cell - si_near / 2, axis=1)
assert np.allclose(si_si, 2 * L, atol=1e-9)
assert np.allclose(off_line, rho, atol=1e-9)
assert np.allclose(off_line, d * np.sqrt(2 / 3) * np.sin(phi), atol=1e-9)
edge_x, edge_z = 4 * abs(si_near[0, 0]), 4 * abs(si_near[0, 2])

# Cubic Si sites: cooperative displacements against independent azimuths.
turn = np.column_stack((-t[:, 1], t[:, 0], np.zeros(4)))
turn /= np.linalg.norm(turn, axis=1)[:, None]
cubic_angles = angles(L * t + rho * turn)
third = np.cross(t, turn)
free = rng.uniform(0, 2 * np.pi, (20000, 4, 1))
random_angles = angles(L * t + rho * (np.cos(free) * turn
                                      + np.sin(free) * third))
random_spread = np.std(random_angles)
assert np.max(np.abs(cubic_angles - regular)) < 4
assert random_spread > 10


# Moment identity for moving Si, tested on a correlated random ensemble.
def corrected(mean_r, var_r, v_par2, s2):
    return np.sqrt(mean_r**2 + var_r - L**2 - v_par2 - s2 / 4)


count = 400000
f = rng.uniform(0, 2 * np.pi, count)
v = np.column_stack((0.40 * np.cos(f), 0.40 * np.sin(f),
                     rng.normal(0, 0.05, count)))
s = rng.normal(0, 1, (count, 3)) * np.array([0.2, 0.2, 0.1])
s[:, :2] += 0.3 * v[:, :2]
line = np.array([0, 0, L])
bonds = np.concatenate((np.linalg.norm(line + v + s / 2, axis=1),
                        np.linalg.norm(line - v + s / 2, axis=1)))
recovered = corrected(bonds.mean(), bonds.var(), np.mean(v[:, 2]**2),
                      np.mean(np.sum(s**2, axis=1)))
true_rms = np.sqrt(np.mean(np.sum(v[:, :2]**2, axis=1)))
# Tolerance covers the sampling error of the mean axial Si displacement.
assert abs(recovered - true_rms) < 0.003

# Rough assumed sizes of the neglected motions. With Si moving, the printed rho
# is the rms transverse v, not the displacement from the average O site.
v_par, si_width, u_si = 0.05, 0.10, 0.03
only_width = corrected(d, sigma**2, 0, 0)
only_axial = corrected(d, 0, v_par**2, 0)
si_free = corrected(d, 0, 0, si_width**2 + 4 * u_si)
si_half = corrected(d, 0, 0, si_width**2 + 2 * u_si)
all_free = corrected(d, sigma**2, v_par**2, si_width**2 + 4 * u_si)


def show(label, value, unit="angstrom", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Input site distance L", L, digits=2)
show("Input local bond d", d, digits=2)
show("Average Si-Si distance", 2 * L, digits=2)
show("Cubic edge from L", a, digits=3)
show("d squared", d**2, "angstrom^2")
show("L squared", L**2, "angstrom^2")
show("rho squared", rho**2, "angstrom^2")
show("Transverse displacement rho", rho)
show("rho from root search", root)
show("rho in nm", rho / 10, "nm")
show("Si-O-Si angle", bridge, "deg", 1)
show("Axial shift, longer bond", axial_long, digits=2)
show("Axial shift, shorter bond", axial_short, digits=2)
show("Small-displacement estimate of rho", small)
show("Sensitivity d/rho", d / rho, "(no unit)", 2)
show("rho if d is 0.01 smaller", transverse(d - 0.01, L), digits=3)
show("rho if d is 0.01 larger", transverse(d + 0.01, L), digits=3)
show("Apparent U per transverse axis", u_perp, "angstrom^2")
print(f"Largest powder-average error: {powder_error:.1e} (no unit)")
show("Assumed thermal width sigma", sigma, digits=2)
show("Ring: pair peak position", ring_peak)
show("Ring: grid span above half maximum", ring_width, digits=3)
show("Ring: peak after multiplying by r", ring_rdf)
show("Cloud: mean bond before broadening", cloud_mean)
show("Cloud: pair peak position", cloud_peak)
show("Cloud: grid span above half maximum", cloud_width, digits=3)
print("Convergence: Q limit 60 to 80 per angstrom, nodes 200 to 300")
print(f"Ring peak shift: {ring_fine - ring_peak:.1e} angstrom")
print(f"Cloud peak shift: {cloud_fine - cloud_peak:.1e} angstrom")
show("Tetrahedral tilt phi", np.degrees(phi), "deg", 2)
show("Tilted crystal: Si-Si distance", si_si[0])
show("Tilted crystal: O off the Si-Si line", off_line[0])
show("Tilted crystal: pseudocubic edge x", edge_x, digits=3)
show("Tilted crystal: pseudocubic edge z", edge_z, digits=3)
show("Tilted crystal: edge ratio z/x", edge_z / edge_x, "(no unit)", 3)
show("Regular tetrahedral angle", regular, "deg", 2)
show("Cubic cooperative: smallest O-Si-O", cubic_angles.min(), "deg", 1)
show("Cubic cooperative: largest O-Si-O", cubic_angles.max(), "deg", 1)
show("Random azimuths: O-Si-O std dev", random_spread, "deg", 1)
show("Ensemble test: true rms transverse v", true_rms)
show("Ensemble test: recovered rms", recovered)
show("Assumed axial O rms", v_par, digits=2)
show("Assumed Si-Si distance width", si_width, digits=2)
show("Assumed transverse Si U per axis", u_si, "angstrom^2", 2)
show("rho with bond width only", only_width)
show("rho with axial O motion only", only_axial)
show("rho with uncorrelated Si motion", si_free)
show("rho with half-correlated Si motion", si_half)
show("rho with all, Si uncorrelated", all_free)
print("tests ok")
```

It prints:

```
Input site distance L: 1.55 angstrom
Input local bond d: 1.61 angstrom
Average Si-Si distance: 3.10 angstrom
Cubic edge from L: 7.159 angstrom
d squared: 2.5921 angstrom^2
L squared: 2.4025 angstrom^2
rho squared: 0.1896 angstrom^2
Transverse displacement rho: 0.4354 angstrom
rho from root search: 0.4354 angstrom
rho in nm: 0.0435 nm
Si-O-Si angle: 148.6 deg
Axial shift, longer bond: 1.61 angstrom
Axial shift, shorter bond: 1.49 angstrom
Small-displacement estimate of rho: 0.4313 angstrom
Sensitivity d/rho: 3.70 (no unit)
rho if d is 0.01 smaller: 0.397 angstrom
rho if d is 0.01 larger: 0.471 angstrom
Apparent U per transverse axis: 0.0948 angstrom^2
Largest powder-average error: 4.0e-15 (no unit)
Assumed thermal width sigma: 0.05 angstrom
Ring: pair peak position: 1.6100 angstrom
Ring: grid span above half maximum: 0.118 angstrom
Ring: peak after multiplying by r: 1.6116 angstrom
Cloud: mean bond before broadening: 1.6090 angstrom
Cloud: pair peak position: 1.5888 angstrom
Cloud: grid span above half maximum: 0.149 angstrom
Convergence: Q limit 60 to 80 per angstrom, nodes 200 to 300
Ring peak shift: -1.9e-06 angstrom
Cloud peak shift: -2.0e-04 angstrom
Tetrahedral tilt phi: 19.34 deg
Tilted crystal: Si-Si distance: 3.1000 angstrom
Tilted crystal: O off the Si-Si line: 0.4354 angstrom
Tilted crystal: pseudocubic edge x: 7.016 angstrom
Tilted crystal: pseudocubic edge z: 7.436 angstrom
Tilted crystal: edge ratio z/x: 1.060 (no unit)
Regular tetrahedral angle: 109.47 deg
Cubic cooperative: smallest O-Si-O: 108.0 deg
Cubic cooperative: largest O-Si-O: 112.5 deg
Random azimuths: O-Si-O std dev: 15.4 deg
Ensemble test: true rms transverse v: 0.4000 angstrom
Ensemble test: recovered rms: 0.4000 angstrom
Assumed axial O rms: 0.05 angstrom
Assumed Si-Si distance width: 0.10 angstrom
Assumed transverse Si U per axis: 0.03 angstrom^2
rho with bond width only: 0.4383 angstrom
rho with axial O motion only: 0.4326 angstrom
rho with uncorrelated Si motion: 0.3964 angstrom
rho with half-correlated Si motion: 0.4148 angstrom
rho with all, Si uncorrelated: 0.3964 angstrom
tests ok
```
